# Coupled plasmon and longitudinal-optical phonon modes in n-type GaAs: verification in Python

```python
# Result under test: the long-wavelength plasmon-LO-phonon modes satisfy
#   x(+/-) = [L + P +/- sqrt((L + P)^2 - 4 P T)] / 2,  x = (hbar omega)^2,
# and the lower mode tends to the TO frequency from below at high density.
# T, L, P: squared TO, LO and plasma energies in meV^2.
# P = hbar^2 4 pi n e^2 / (eps_inf m_band), Gaussian units; n in cm^-3.
# The inputs are rounded model values of the size suitable for n-type GaAs.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import find_peaks

charge = const.e * const.c * 10.0             # statcoulomb
hbar_cgs = const.hbar * 1e7                   # erg s
hbar_mev = const.hbar / const.e * 1e3         # meV s
erg_per_ev = const.e * 1e7
to_energy = 33.0                              # meV
eps_inf, eps_static = 11.0, 13.0
mass_ratio = 0.07
band_mass = mass_ratio * const.m_e * 1e3      # g
T = to_energy**2
L = T * eps_static / eps_inf
lo_energy = np.sqrt(L)


def plasma_squared(n):
    return hbar_mev**2 * 4 * np.pi * n * charge**2 / (eps_inf * band_mass)


def branches(n):
    P = plasma_squared(n)
    root = np.sqrt((L + P)**2 - 4 * P * T)
    upper = (L + P + root) / 2
    return P * T / upper, upper               # stable form of lower root


def dielectric(energy, n, damping=0.0):
    ions = (eps_static - eps_inf) * T / (
        T - energy**2 - 1j * energy * damping)
    electrons = eps_inf * plasma_squared(n) / (
        energy**2 + 1j * energy * damping)
    return eps_inf + ions - electrons


def dielectric_zeros(n):
    def real_part(energy):
        return dielectric(energy, n).real
    top = 2 * (lo_energy + np.sqrt(plasma_squared(n)))
    low = brentq(real_part, to_energy * 1e-6, to_energy * (1 - 1e-12))
    high = brentq(real_part, lo_energy, top)
    return low, high


def mechanical_modes(n, ion_mass_u, pair_density=2e22):
    """Modes from forces on ions and electrons, with D = 0."""
    ion_mass = ion_mass_u * const.atomic_mass * 1e3
    omega_to = to_energy / hbar_mev
    ion_charge = np.sqrt((eps_static - eps_inf) * ion_mass
                         * omega_to**2 / (4 * np.pi * pair_density))

    def field(w, u):
        polarization = pair_density * ion_charge * w - n * charge * u
        return -4 * np.pi * polarization / eps_inf

    def acceleration(w, u):
        total = field(w, u)
        return np.array([-omega_to**2 * w + ion_charge * total / ion_mass,
                         -charge * total / band_mass])

    matrix = -np.column_stack([acceleration(1.0, 0.0),
                               acceleration(0.0, 1.0)])
    values, vectors = np.linalg.eig(matrix)
    order = np.argsort(values)
    squares = values[order] * hbar_mev**2
    shares, ratios = [], []
    for index in order:
        w, u = vectors[:, index]
        ion_part = pair_density * ion_mass * w**2
        electron_part = n * band_mass * u**2
        shares.append(ion_part / (ion_part + electron_part))
        ratios.append(field(w, u) / field(w, 0.0))
    return squares, np.array(shares), np.array(ratios)


# Undoped crystal: LO energy from the zero of the lattice response.
lo_numeric = brentq(lambda energy: dielectric(energy, 0.0).real,
                    to_energy * (1 + 1e-9), 3 * to_energy)
assert np.isclose(lo_numeric, lo_energy, rtol=1e-10)

# Branches, mode character and field against mechanics and zeros.
densities = np.logspace(16, 20, 17)
previous = np.zeros(2)
for n in densities:
    x_low, x_high = branches(n)
    predicted = np.array([x_low, x_high])
    assert np.allclose(dielectric_zeros(n), np.sqrt(predicted), rtol=1e-9)
    for ion_mass_u in (36.0, 72.0):
        squares, shares, ratios = mechanical_modes(n, ion_mass_u)
        assert np.allclose(squares, predicted, rtol=1e-8)
        share = (x_high - L) / (x_high - x_low)
        assert np.allclose(shares, [share, 1 - share], rtol=1e-6, atol=1e-9)
        assert np.allclose(ratios, (predicted - T) / (L - T),
                           rtol=1e-6, atol=1e-8)
    assert squares[0] < T and squares[1] > L
    assert np.all(squares > previous)
    previous = squares

# High-density law: remaining relative error must fall as 1/n.
errors = []
for n in (1e21, 1e22):
    low, high = dielectric_zeros(n)
    P = plasma_squared(n)
    errors.append((T - low**2) * P / (T * (L - T)) - 1)
    assert abs(high**2 - P - (L - T)) < 2 * T * (L - T) / P
    assert np.isclose(mechanical_modes(n, 36.0)[2][0], -T / P, rtol=0.01)
assert abs(errors[1]) < 1e-3
assert np.isclose(errors[0] / errors[1], 10, rtol=0.02)

# Low-density limits.
low, high = dielectric_zeros(1e13)
assert np.isclose(low, np.sqrt(plasma_squared(1e13) * eps_inf / eps_static),
                  rtol=1e-4)
assert np.isclose(high, lo_energy, rtol=1e-4)

# Smallest separation, found by a numerical search over density.
def splitting(log_density):
    low_zero, high_zero = dielectric_zeros(10**log_density)
    return high_zero - low_zero


search = minimize_scalar(splitting, bounds=(17, 19), method="bounded",
                         options={"xatol": 1e-8})
split_density = 10**search.x
assert np.isclose(search.fun, np.sqrt(L - T), rtol=1e-8)
assert np.isclose(np.sqrt(plasma_squared(split_density)), to_energy,
                  rtol=1e-4)

# Density of equal ionic and electronic kinetic energy.
equal_density = L / plasma_squared(1.0)
assert np.isclose(mechanical_modes(equal_density, 36.0)[1][0], 0.5,
                  rtol=1e-7)

# Density at which the lower mode lies one percent below TO.
target = (0.99 * to_energy)**2
near_density = target * (L - target) / (T - target) / plasma_squared(1.0)
near_low = dielectric_zeros(near_density)[0]
assert np.isclose(near_low / to_energy, 0.99, rtol=1e-9)

# Weakly damped energy-loss spectrum.
sample_density = 1e18
x_low, x_high = branches(sample_density)
damping = 0.1
energies = np.arange(5.0, 80.0, 0.002)
loss = np.imag(-1 / dielectric(energies, sample_density, damping))
peaks = find_peaks(loss, height=0.01 * loss.max())[0]
assert len(peaks) == 2
assert np.allclose(energies[peaks], np.sqrt([x_low, x_high]), atol=0.01)

# Leading effect of the electron velocities, s = q v_F / omega.
s = 0.1
velocity_factor = quad(lambda t: 0.75 * (1 - t**2) / (1 - s * t)**2, -1, 1)[0]
assert np.isclose(velocity_factor - 1, 0.6 * s**2, rtol=0.03)


def fermi_data(n):
    speed = hbar_cgs * (3 * np.pi**2 * n)**(1 / 3) / band_mass
    return speed, 0.5 * band_mass * speed**2 / erg_per_ev


print("INPUTS (rounded model values)")
print(f"TO phonon energy = {to_energy:.1f} meV")
print(f"eps_inf = {eps_inf:.1f}, eps_static = {eps_static:.1f} (no unit)")
print(f"band mass / electron mass = {mass_ratio:.2f}")
print(f"LO phonon energy = {lo_energy:.3f} meV")
print(f"T = {T:.1f} meV^2, L = {L:.1f} meV^2, L-T = {L-T:.1f} meV^2")
print("MODES: n in cm^-3; energies in meV; share and field no unit")
print("n, plasma, lower, upper, lower phonon share, lower field ratio")
for n in (1e16, 1e17, 1e18, 1e19, 1e20):
    squares, shares, ratios = mechanical_modes(n, 36.0)
    print(f"{n:.0e}, {np.sqrt(plasma_squared(n)):.3f}, "
          f"{np.sqrt(squares[0]):.3f}, {np.sqrt(squares[1]):.3f}, "
          f"{shares[0]:.4f}, {ratios[0]:.4f}")
P = plasma_squared(sample_density)
print("QUADRATIC at n = 1e18 cm^-3")
print(f"P = {P:.1f} meV^2, L+P = {L+P:.1f} meV^2")
print(f"square root = {np.sqrt((L+P)**2-4*P*T):.1f} meV^2")
print(f"lower x = {x_low:.1f} meV^2, upper x = {x_high:.1f} meV^2")
print(f"lower angular frequency = {np.sqrt(x_low)/hbar_mev:.3e} s^-1")
print(f"upper angular frequency = {np.sqrt(x_high)/hbar_mev:.3e} s^-1")
print(f"loss peaks = {energies[peaks[0]]:.3f}, "
      f"{energies[peaks[1]]:.3f} meV")
print(f"damping in loss spectrum = {damping:.2f} meV")
print("HIGH-DENSITY FORMULA for lower mode")
for n in (1e19, 1e20):
    estimate = np.sqrt(T - T * (L - T) / plasma_squared(n))
    print(f"n = {n:.0e} cm^-3: estimate = {estimate:.3f} meV, "
          f"numerical = {dielectric_zeros(n)[0]:.3f} meV")
print("SPECIAL DENSITIES")
print(f"equal mixing: n = {equal_density:.3e} cm^-3")
print(f"smallest splitting: n = {split_density:.3e} cm^-3")
print(f"smallest splitting = {search.fun:.3f} meV")
print(f"lower mode 1% below TO: n = {near_density:.3e} cm^-3")
print(f"lower mode there = {near_low:.3f} meV")
print("RANGE OF THE MODEL")
for n in (1e18, 1e19, 1e20):
    speed, fermi_energy = fermi_data(n)
    limit = dielectric_zeros(n)[0] / hbar_mev / speed
    print(f"n = {n:.0e} cm^-3: Fermi energy = {fermi_energy:.3f} eV, "
          f"omega_lower/v_F = {limit:.2e} cm^-1")
print(f"electron-term change at q v_F/omega = {s:.1f}: "
      f"{100*(velocity_factor-1):.2f} percent")
print("all tests passed")
```

Output:

```
INPUTS (rounded model values)
TO phonon energy = 33.0 meV
eps_inf = 11.0, eps_static = 13.0 (no unit)
band mass / electron mass = 0.07
LO phonon energy = 35.875 meV
T = 1089.0 meV^2, L = 1287.0 meV^2, L-T = 198.0 meV^2
MODES: n in cm^-3; energies in meV; share and field no unit
n, plasma, lower, upper, lower phonon share, lower field ratio
1e+16, 4.232, 3.888, 35.914, 0.0022, -5.4236
1e+17, 13.382, 12.163, 36.306, 0.0266, -4.7528
1e+18, 42.317, 29.872, 46.748, 0.6948, -0.9933
1e+19, 133.817, 32.808, 134.602, 0.9876, -0.0640
1e+20, 423.167, 32.982, 423.402, 0.9989, -0.0061
QUADRATIC at n = 1e18 cm^-3
P = 1790.7 meV^2, L+P = 3077.7 meV^2
square root = 1293.0 meV^2
lower x = 892.3 meV^2, upper x = 2185.4 meV^2
lower angular frequency = 4.538e+13 s^-1
upper angular frequency = 7.102e+13 s^-1
loss peaks = 29.872, 46.748 meV
damping in loss spectrum = 0.10 meV
HIGH-DENSITY FORMULA for lower mode
n = 1e+19 cm^-3: estimate = 32.817 meV, numerical = 32.808 meV
n = 1e+20 cm^-3: estimate = 32.982 meV, numerical = 32.982 meV
SPECIAL DENSITIES
equal mixing: n = 7.187e+17 cm^-3
smallest splitting: n = 6.081e+17 cm^-3
smallest splitting = 14.071 meV
lower mode 1% below TO: n = 6.042e+18 cm^-3
lower mode there = 32.670 meV
RANGE OF THE MODEL
n = 1e+18 cm^-3: Fermi energy = 0.052 eV, omega_lower/v_F = 8.87e+05 cm^-1
n = 1e+19 cm^-3: Fermi energy = 0.242 eV, omega_lower/v_F = 4.52e+05 cm^-1
n = 1e+20 cm^-3: Fermi energy = 1.122 eV, omega_lower/v_F = 2.11e+05 cm^-1
electron-term change at q v_F/omega = 0.1: 0.60 percent
all tests passed
```
